Rashba coupling and effective mass of BiTeI from its band minimum

**Problem**

BiTeI is a layered semiconductor whose crystal structure has no inversion centre. Spin–orbit coupling can therefore split its lowest conduction band by spin. At the in-plane wavevector k = 0 the two spin branches cross. The lowest energy lies away from that point, at a distance k0 = 0.052 Å⁻¹, and is E_R = 0.10 eV below the crossing.

Describe the band by the isotropic Rashba Hamiltonian

H = ħ²k²/(2m) + α(σ_x k_y − σ_y k_x),

with α > 0 and m > 0. Here k = (k_x, k_y), k is also written for its length, and σ_x, σ_y, σ_z are the Pauli matrices. The out-of-plane wavevector is held fixed, and energy is measured from the crossing.

(a) Find the two energy branches and the spin direction in each.
(b) Express α and m through k0 and E_R, and evaluate them.
(c) How far does the rounding of the two inputs let the answers move?

Use ħ²/m_e = 7.6200 eV Å², where m_e is the free-electron mass.

**Hints**

1. Call the bracket in the Hamiltonian S and compute S². What does the result say about the eigenvalues of S?

2. The lower branch is a quadratic function of k. Complete the square and read off the position and depth of its minimum.

3. Two measured quantities fix two unknowns. Look for a combination of k0 and E_R from which the mass drops out.

4. For part (c), ask whether each result rises or falls when one input increases.

**Full solution**

*(a) Branches and spin*

Let S = σ_x k_y − σ_y k_x. Its square is

S² = σ_x²k_y² + σ_y²k_x² − k_x k_y(σ_xσ_y + σ_yσ_x).

Each Pauli matrix squares to the identity, and different Pauli matrices anticommute, so the last bracket vanishes:

S² = k_x² + k_y² = k².

The eigenvalues of S can therefore be only +k or −k. Since S has zero trace, both occur once. The kinetic term is proportional to the identity and shifts both levels equally, which gives

E₊ = ħ²k²/(2m) + αk,
E₋ = ħ²k²/(2m) − αk.

For the spin, write k_x = k cos θ and k_y = k sin θ. Then

S = k(σ_x sin θ − σ_y cos θ) = k n·σ, with n = (sin θ, −cos θ, 0).

The spin points along n in the upper branch and along −n in the lower one. Because n·k = k(sin θ cos θ − cos θ sin θ) = 0, it lies in the plane at right angles to k. Reversing the sign of α would exchange the two spin directions and leave the pair of energies unchanged. The data k0 and E_R thus give the magnitude of α; its sign has been fixed here by convention.

*(b) Coupling and mass*

The upper branch rises from k = 0, so the minimum belongs to the lower branch. Take out the common factor:

E₋ = [ħ²/(2m)] [k² − 2(mα/ħ²)k].

Adding and subtracting (mα/ħ²)² inside the bracket gives

E₋ = [ħ²/(2m)] (k − mα/ħ²)² − mα²/(2ħ²).

The square is smallest when it vanishes. Hence

k0 = mα/ħ²,
E_R = mα²/(2ħ²).

E_R is defined as a positive depth, so the minus sign of the minimum energy has been absorbed. The energy does not depend on θ, and the minimum is a ring of radius k0. Across the ring the second derivative of the energy is ħ²/m; along the ring the energy is constant. The mass m is therefore the radial mass at the minimum.

Dividing the second relation by the first removes m:

E_R/k0 = α/2, so α = 2E_R/k0.

Inserting this in m = ħ²k0/α gives

m = ħ²k0²/(2E_R).

For the given band,

α = 2 × 0.10 eV / 0.052 Å⁻¹ = 3.85 eV Å = 0.385 eV nm,

m/m_e = 7.6200 × 0.052² / (2 × 0.10) = 0.103.

As a numerical test, the 2 × 2 matrix with these two parameters was diagonalized along four in-plane directions. In each, the minimum came out at 0.0520 Å⁻¹ and −0.100 eV, and the curvature there gave a mass of 0.103 m_e.

Two definitions need care. First, k0 runs from the crossing to the ring. Opposite minima are 2k0 apart. If 0.052 Å⁻¹ were taken as that full distance, k0 would be halved, α would double to 7.69 eV Å, and m would fall by a factor of four to 0.0258 m_e. Second, E_R is not the spin splitting. At k0 the splitting is

E₊ − E₋ = 2αk0 = 4E_R = 0.40 eV,

where αk0 = 2E_R was used.

The formulas also show what happens when the splitting is weak. At fixed m, k0 falls in proportion to α, while E_R falls as α². With fixed absolute measurement errors, the relative error of the depth therefore grows as 1/α², and that of the offset only as 1/α. For weak splitting the ratio 2E_R/k0 becomes a poor way to find α.

*(c) Rounding*

Read the inputs as 0.052 ± 0.0005 Å⁻¹ and 0.10 ± 0.005 eV. Since α rises with E_R and falls with k0, its extremes are

2 × 0.095/0.0525 = 3.62 eV Å,
2 × 0.105/0.0515 = 4.08 eV Å.

The mass rises with k0 and falls with E_R. Its extremes use the same two pairs of inputs in the opposite order and are 0.096 and 0.111 m_e. A large α thus goes with a small m. The reason is that their product, mα = ħ²k0, depends on the offset alone, which is the better known input. Within this model the data support "about 3.8 eV Å" and "about 0.10 m_e"; the second digit is already uncertain, and a third has no meaning.

*The model beside the real material*

In BiTeI the relevant band edge lies near the A point, where the stacking axis meets the zone boundary, and k is measured in the plane through that point. The coupling is far from typical of semiconductors: in narrow-gap III–V quantum wells α is commonly of order 0.1 eV Å, a few tenths in some InAs-based wells, and in GaAs wells it is typically at least ten times smaller. The assumption most open to doubt is the parabolic band, because E_R is not small compared with the band gap, which is roughly 0.4 eV. In the mirror-symmetric model of Variation 1, band mixing lowers the coupling at the crossing and the radial mass at the minimum by about a fifth each; the mass shift depends strongly on that symmetry. A dependence of α on the out-of-plane wavevector is also left out, and it is not sized here.

Temperature enters differently. At 300 K the thermal energy is 0.0259 eV, or 0.26 E_R. In the model with fixed parameters this does not move the minimum, but at low electron density it spreads the electrons around it. The radial distance δk at which the energy has risen by k_BT follows from

ħ²(δk)²/(2m) = k_BT.

Dividing by ħ²k0²/(2m) = E_R gives

δk/k0 = √(k_BT/E_R) = √0.259 ≈ 0.5.

At room temperature such electrons therefore occupy a broad part of the band, not only the ring itself. Low density here means below a few 10¹⁸ cm⁻³, the exact bound depending on the out-of-plane mass. As-grown BiTeI is usually n-type with several 10¹⁹ electrons per cm³. The electrons are then degenerate, the Fermi level lies near or above the crossing, and it rather than k_BT sets the occupied range of k.

**Variation 1: a nearby valence band**

*Keep k0 and E_R, but let the conduction band mix with a valence band that is its mirror image in energy. What happens to the coupling and the mass?*

A simple model is

H₄ = τ_z(G/2 + aS) + τ_x vS.

The Pauli matrices τ act on the conduction–valence label, G is the gap at k = 0, and v is the mixing strength. Since S commutes with H₄, replace it by its eigenvalue ±k. The matrices τ_z and τ_x anticommute, so squaring H₄ leaves no cross term:

E² = (G/2 ± ak)² + v²k² = G²/4 ± Gak + (a² + v²)k².

Define M by ħ²/(2M) = (a² + v²)/G, and let p = ħ²k²/(2M) ± ak. Then E² = G²/4 + Gp. With the conduction energy measured from the crossing, E = G/2 + ε, this becomes

ε(1 + ε/G) = p.

In the conduction band ε rises with p, because dε/dp = 1/(1 + 2ε/G) is positive there. Both therefore have their minimum at the same k. From part (b), with m → M and α → a, that minimum is at k0 = Ma/ħ², where p = −ak0/2. Setting ε = −E_R gives

E_R(1 − E_R/G) = ak0/2,

and hence

a = (2E_R/k0)(1 − E_R/G),
M = ħ²k0/a = ħ²k0²/[2E_R(1 − E_R/G)].

The valence band mirrors the conduction band, so the smallest gap is 2(G/2 − E_R) = G − 2E_R. Taking it as 0.4 eV gives G = 0.6 eV and 1 − E_R/G = 0.833. Then a = 3.21 eV Å and M = 0.124 m_e.

The coupling a is the slope of the branches at the crossing, and it is 17% below the parabolic value. At the minimum dp/dk = 0, so the curvature is (ħ²/M)(dε/dp). The radial mass there is

M(1 − 2E_R/G) = 0.082 m_e,

which is 20% below the parabolic value.

Near the crossing the mass is different again. To second order ε = p − p²/G. Averaging over the two spin branches removes the linear term and leaves

[ħ²/(2M) − a²/G]k² = (v²/G)k².

With v = 2.87 eV Å, the corresponding mass ħ²G/(2v²) is 0.28 m_e. In this model no single mass describes the band from the crossing to the ring. The values from part (b) are then parameters of a parabola with the right offset and depth. They are recovered when G is much larger than E_R, most slowly for the mass at the crossing. That mass equals m/[(1 − E_R/G)(1 − 2E_R/G)²] and is still 27% above m at G = 2.2 eV, where a and the radial mass are within 5% of the parabolic values. The mirror symmetry and the rough gap make this an estimate of size, not a band calculation for BiTeI. The mass is the less certain result: an added k² term common to both bands makes their curvatures unequal, and if it is negative and large enough, the mass at the minimum can exceed the parabolic value instead of falling below it.

**Variation 2: a band with threefold spin warping**

*Add λk³ cos(3θ) σ_z to the Rashba Hamiltonian, with a trial strength λ = 100 eV Å³. How much do the recovered values change if the minimum is read along θ = 0?*

Let w = λk³ cos 3θ. Since σ_z anticommutes with S,

(αS + wσ_z)² = α²k² + w²,

and the lower branch becomes

E₋ = ħ²k²/(2m) − √(α²k² + w²).

At θ = 30° the cosine vanishes, and the minimum along that direction stays where it was. In the full plane this point is now a saddle, because the energy falls when θ moves to either side. At θ = 0 the new energy at k0 is w = 100 × 0.052³ = 0.014 eV, against αk0 = 0.20 eV. The two add in quadrature, so the effect is much smaller than w itself. Keeping α and m from part (b), numerical minimization gives an offset of 0.0527 Å⁻¹ and a depth of 0.1005 eV. The formulas of part (b) then return

α = 3.82 eV Å, m = 0.105 m_e.

The coupling read this way falls by about 1%, although the minimum is deeper, because the offset has grown by a larger fraction than the depth. The mass rises by about 2%, since it contains the square of the offset. Both changes are smaller than the rounding ranges in part (c).

The strength λ was chosen for illustration and is not a value for BiTeI. The minimum meant here is the one near k0: at large k the cubic term would outgrow the kinetic energy, and the expansion in powers of k no longer applies.

The numerical output below lists the values used in the solution and both variations.

Values computed for the example and the checks

```
hbar^2/m_e                         7.6200 eV A^2
input momentum offset k0           0.052 1/A
input Rashba energy E_R            0.10 eV
recovered alpha                    3.846 eV A
recovered alpha, converted         0.3846 eV nm
recovered mass                     0.1030 m_e
last numerical minimum, position   0.05200 1/A
last numerical minimum, energy     -0.10000 eV
mass from numerical curvature      0.1030 m_e
spin splitting at k0               0.400 eV
alpha range from input rounding    3.62 to 4.08 eV A
mass range from input rounding     0.096 to 0.111 m_e
alpha if offset is misread         7.692 eV A
mass if offset is misread          0.0258 m_e
rough smallest gap                 0.4 eV
four-band gap G at k = 0           0.6 eV
four-band factor 1 - E_R/G         0.8333
four-band slope a at crossing      3.205 eV A
four-band mass parameter M         0.1236 m_e
four-band mixing strength v        2.867 eV A
four-band radial mass at minimum   0.0824 m_e
four-band mass at crossing         0.278 m_e
change of alpha by mixing          -16.7 %
change of minimum mass by mixing   -20.0 %
trial warping strength             100 eV A^3
warping energy at k0               0.0141 eV
warped offset, strongest direction 0.05267 1/A
warped depth, strongest direction  0.10051 eV
alpha read from warped minimum     3.816 eV A
mass read from warped minimum      0.1052 m_e
thermal energy at 300 K            0.0259 eV
thermal energy / E_R               0.259
```
